# A flux-conserving radial method for dots with discontinuous mass

## One bond across an interface

Take a flat interface with mass $m_w$ on its left and $m_b$ on its right, and an electron whose energy equals the potential on both sides. In atomic units the wave equation is then $(\psi'/m)'=0$, so the flux $\varphi=\psi'/m$ is the same everywhere. Place one node a distance $h/2$ to the left of the interface and one $h/2$ to the right. The slope is $m_w\varphi$ on the first half of the bond and $m_b\varphi$ on the second, hence

$$\psi_2-\psi_1=\frac h2(m_w+m_b)\varphi,\qquad \varphi=\frac{\psi_2-\psi_1}{h\bar m},\qquad \bar m=\frac{m_w+m_b}{2}.$$

The masses act as resistances in series, so the bond carries the arithmetic mean of $m$, not of $1/m$. A spherical dot adds curvature, a potential step and a nonzero kinetic energy. These alter the error of the formula, but not the choice of mean.

## The strained sphere

A coherent dot of radius $R$ sits in a large matrix. Both are linear, isotropic elastic media. The dot's unstressed lattice is larger than that of the matrix by the relative misfit $\varepsilon^*$. Radial equilibrium makes the divergence of the displacement constant in each region, so the displacement is a combination of $r$ and $1/r^2$. Regularity at the centre and decay at infinity leave $cr$ inside and, by continuity, $cR^3/r^2$ outside.

Measured from the dot's own lattice, each normal strain inside is $c-\varepsilon^*$, and the radial stress is $3K_d(c-\varepsilon^*)$, with $K_d$ the dot's bulk modulus. Outside, the radial strain is $-2cR^3/r^3$ and the two tangential strains are $cR^3/r^3$. Their trace vanishes, and the radial stress at $R$ is $-4\mu_m c$, with $\mu_m$ the matrix shear modulus. Equating the stresses gives

$$c=\frac{3K_d\varepsilon^*}{3K_d+4\mu_m},\qquad \operatorname{tr}\varepsilon=3(c-\varepsilon^*)=-\frac{12\mu_m\varepsilon^*}{3K_d+4\mu_m}.$$

For equal elastic constants, $3K=2\mu(1+\nu)/(1-2\nu)$, where $\nu$ is Poisson's ratio. The denominator becomes $6\mu(1-\nu)/(1-2\nu)$, so

$$\operatorname{tr}\varepsilon=-2\varepsilon^*\frac{1-2\nu}{1-\nu}.$$

Let the conduction edge move by $a_c\operatorname{tr}\varepsilon$, where $a_c$ is the deformation potential. The edge then shifts uniformly inside the dot and not at all outside. If $V_{\rm off}$ is the unstrained well depth, the strained depth is

$$V_0=V_{\rm off}-a_c\operatorname{tr}\varepsilon.$$

Within this model, strain leaves a square well square. With $a_c<0$ and a compressed dot, it raises the floor and makes the well shallower.

## Interface conditions and matching

Measure energy from the strained floor. For one parabolic, isotropic band take

$$-\frac12\nabla\cdot\left(\frac1m\nabla\psi\right)+V\psi=E\psi,$$

with $m=m_w$, $V=0$ inside and $m=m_b$, $V=V_0$ outside. This ordering of mass and derivatives is part of the model. Integrating over a shell of vanishing thickness about $R$ leaves no volume contribution, so $\psi'/m$ is continuous. The wave function $\psi$ is continuous too.

For the spherically symmetric ground state put $u=r\psi$. Then $\psi'=(u'-u/r)/r$, and the continuous quantity is $(u'-u/r)/m$, not $u'/m$. To see what the difference means, write $r^2\psi'/m=(ru'-u)/m$ and differentiate:

$$\left(\frac{ru'-u}{m}\right)'=r\left(\frac{u'}m\right)'-u\left(\frac1m\right)'.$$

The terms $u'/m$ have cancelled. Dividing by $r$ gives the equation for $u$:

$$-\frac12\left(\frac{u'}m\right)'+\frac1{2r}\left(\frac1m\right)'u+Vu=Eu.$$

The mass step therefore acts as a delta potential of strength $(1/m_b-1/m_w)/(2R)$ at the interface. It is attractive when the barrier mass is larger. Requiring continuity of $u'/m$ drops this term.

Define $k^2=2m_wE$ and $\kappa^2=2m_b(V_0-E)$. The bound solution is

$$u=A\sin kr\quad(r<R),\qquad u=A\sin(kR)\,e^{-\kappa(r-R)}\quad(r>R).$$

Dividing the flux condition by the continuous $\psi$ gives

$$\frac{k\cot kR-1/R}{m_w}=-\frac{\kappa+1/R}{m_b}.$$

Multiplication by $m_wR$ yields, with $\beta=m_w/m_b$,

$$kR\cot kR=1-\beta(1+\kappa R).$$

The ground state has no node, so $0<kR<\pi$. In this interval

$$\frac{d}{dx}(x\cot x)=\frac{\sin2x-2x}{2\sin^2x}<0,$$

while the right side rises with $E$ because $\kappa$ falls. There is therefore at most one root. As $E\to0$ the left side tends to 1 and exceeds the right side. Let $k_0^2=2m_wV_0$. If $k_0R\ge\pi$, the left side reaches $-\infty$ at $kR=\pi$ and a root exists. If $k_0R<\pi$, the curves cross below $V_0$ when

$$k_0R\cot k_0R<1-\beta.$$

Equal masses give the threshold $k_0R=\pi/2$. A heavier barrier lowers it, in line with the attractive interface term.

The deep-well limit is also simple. When both $\kappa R\gg1$ and $\beta\kappa R\gg1$, the right side is close to $-\beta\kappa R$. Set $kR=\pi-\delta$. Then $kR\cot kR\simeq-\pi/\delta$, so $\delta\simeq\pi/(\beta\kappa R)$ and

$$E\simeq\frac{\pi^2}{2m_wR^2}\left(1-\frac{2}{\beta\kappa R}\right).$$

To this order the dot behaves like a hard-walled sphere whose radius is larger by $1/(\beta\kappa)$.

## The symmetric matrix

Divide the radius into shells of thickness $h$, with nodes at $r_i=(i-\tfrac12)h$ and with $R$ on a shell face. Let $r_\pm=r_i\pm h/2$. Omitting the common factor $4\pi$, the shell volume is $w_i=(r_+^3-r_-^3)/3$. Integrating the wave equation over the shell gives

$$-\frac12(F_{i+1/2}-F_{i-1/2})+(V_i-E)w_i\bar\psi_i=0,\qquad F=\frac{r^2\psi'}m,$$

where $\bar\psi_i$ is the volume average of $\psi$. This balance involves no approximation. The method replaces $\bar\psi_i$ by a nodal value $q_i$ and the flux by

$$F^h_{i+1/2}=G_{i+1/2}(q_{i+1}-q_i),\qquad G_{i+1/2}=\frac{r_{i+1/2}^2}{h\,(m_i+m_{i+1})/2}.$$

The flux through $r=0$ vanishes with the area of that face. At an outer wall $r=L$, where $q=0$, the last node is half a step away and $G=2L^2/(hm_b)$.

Each flux leaves one shell and enters the next with the same value. The matrix acting on $q$ is not symmetric, since row $i$ is divided by $w_i$. Set $\chi_i=\sqrt{w_i}\,q_i$. The coupling becomes

$$S_{i,i+1}=\sqrt{w_i}\left(-\frac{G_{i+1/2}}{2w_i}\right)\frac1{\sqrt{w_{i+1}}}=-\frac{G_{i+1/2}}{2\sqrt{w_iw_{i+1}}}=S_{i+1,i},$$

and the diagonal is

$$S_{ii}=V_i+\frac{G_{i+1/2}+G_{i-1/2}}{2w_i}.$$

The sum $\sum\chi_i^2=\sum w_iq_i^2$ represents $\int\psi^2r^2dr$, which is set to one. The algorithm is to fill two arrays, find the lowest eigenvalue of a real symmetric tridiagonal matrix, and recover $q_i=\chi_i/\sqrt{w_i}$.

## Why the error is second order

Let $s_i=\psi(r_i)$ be the exact wave function at the nodes and $E_h$ the matrix eigenvalue. Multiply the exact balance by $q_i$ and the discrete balance by $s_i$, and sum both over the shells. Summation by parts turns flux differences into differences of the nodal values:

$$\frac12\sum_fF_f\Delta q_f+\sum_i(V_i-E)w_i\bar\psi_iq_i=0,$$

$$\frac12\sum_fG_f\Delta q_f\Delta s_f+\sum_i(V_i-E_h)w_is_iq_i=0.$$

The term at the outer wall is exponentially small and is treated separately below. Subtracting the first line from the second, and writing $E_h=E+(E_h-E)$, gives

$$(E_h-E)\sum_iw_is_iq_i=\frac12\sum_f\Delta q_f(G_f\Delta s_f-F_f)+\sum_i(V_i-E)w_i(s_i-\bar\psi_i)q_i.$$

Assume that the normalised vector $q$ converges to $\psi$, so the sum on the left tends to one. The terms on the right then have these sizes.

1. At an ordinary face, Taylor expansion about the face gives $\Delta s=h\psi'+h^3\psi'''/24+\cdots$. The flux error is $O(h^2)$ and $\Delta q$ is $O(h)$. There are $O(1/h)$ faces, so their total is $O(h^2)$.

2. At the interface, the two half-bonds give
$$\Delta s=h\bar m\varphi+\frac{h^2}{8}(\psi''_+-\psi''_-)+O(h^3).$$
The first term gives the correct flux. The second leaves a flux error $O(h)$, but on one face, where $\Delta q=O(h)$. Its contribution is $O(h^2)$.

3. In a shell, the centre of volume lies about $h^2/(6r_i)$ outside the node, and the mean square width is $h^2/12$. Thus $s_i-\bar\psi_i=-h^2[\psi'/(6r)+\psi''/24]$ to leading order for $r_i\gg h$. The ratio $\psi'/r$ stays finite at the centre. In the innermost shells the offset is $O(h)$ but so is $\psi'$, and the difference is again $O(h^2)$.

The eigenvalue error is therefore $O(h^2)$ despite the kink in $\psi$. If $E_h=E+Ch^2$ to leading order, then

$$\frac{4E_{h/2}-E_h}{3}=\frac{4E+Ch^2-E-Ch^2}{3}=E,$$

which removes that term.

The same identity gives the cost of averaging $1/m$. The bond then has the mass $m_h=2m_wm_b/(m_w+m_b)$. At leading order $G\Delta s=F\bar m/m_h$ and $\Delta q=hm_hF/R^2$, with $F$ taken at $R$. The interface term becomes

$$\delta E=\frac12\,\frac{hm_hF}{R^2}\,F\left(\frac{\bar m}{m_h}-1\right)=\frac{hF^2}{2R^2}(\bar m-m_h).$$

Since $\bar m-m_h=(m_b-m_w)^2/[2(m_w+m_b)]$,

$$\delta E=\frac{hF^2(m_b-m_w)^2}{4R^2(m_w+m_b)}.$$

The matrix is still symmetric and still conserves flux between cells, yet its error is first order. Those two properties do not by themselves secure the right interface resistance. The second-order result also relies on $R$ lying on a face: otherwise the two parts of the bond have unequal lengths, and the shell containing $R$ holds two potentials.

## Wall position and sensitivity to depth

Let $u_0$ be the unconfined solution and $u_1$ the solution with a wall at $L$ and energy $E_1$. Multiply the equation for $u_1$ by $u_0$, subtract the reverse product and integrate. The interface terms cancel because $(u'-u/R)/m$ is continuous for both functions, leaving

$$-\frac{u_0(L)u_1'(L)}{2m_b}=(E_1-E)\int_0^Lu_0u_1\,dr.$$

Near a distant wall, $u_1$ is $u_0$ minus a reflected exponential that cancels it at $L$. Its slope there is $-2\kappa u_0(L)$. With the integral close to one,

$$E_1-E\simeq\frac{\kappa u_0(L)^2}{m_b}.$$

The shift falls as $e^{-2\kappa(L-R)}$, so a weakly bound state needs a larger box.

For the sensitivity to $V_0$, differentiate $E=\langle\psi|H|\psi\rangle$. The terms containing $d\psi/dV_0$ add up to $E\,d\langle\psi|\psi\rangle/dV_0=0$. What remains is the probability outside the dot:

$$\frac{dE}{dV_0}=P_{\rm out}=\frac{A^2\sin^2kR}{2\kappa},\qquad A^{-2}=\frac R2-\frac{\sin2kR}{4k}+\frac{\sin^2kR}{2\kappa}.$$

## A dot with InAs-like parameters

Take rough typical values for InAs in GaAs: $R=50$ Å, $m_w=0.040$, $m_b=0.067$, $\varepsilon^*=0.07$, $\nu=1/3$, $V_{\rm off}=0.90$ eV and $a_c=-5$ eV. The dot mass is meant for compressed InAs; the unstrained crystal has a smaller one, about 0.025. For this $\nu$ the factor $2(1-2\nu)/(1-\nu)$ equals one. Thus $\operatorname{tr}\varepsilon=-0.07$, the floor rises by $0.35$ eV, and $V_0=0.90-0.35=0.55$ eV. Linear elasticity is only rough at this misfit, since the radial strain $-2c$ in the matrix at the interface is about $-0.09$. An elastic energy quadratic in the logarithmic strains, with the same elastic constants, gives a well $0.03$ to $0.04$ eV deeper and raises $E$ by $0.003$ to $0.005$ eV. The digits of $E$ below therefore describe the model with $V_0=0.55$ eV, not a real dot.

The matching root has $kR=2.2779$ and $\kappa R=3.9355$. With $\beta=0.59701$ the right side is $1-0.59701\times4.9355=-1.947$, equal to $kR\cot kR$. The energy is $E=0.19770$ eV, or 197.7 meV. The decay length is $50/3.9355=12.7$ Å. Here $\beta\kappa R$ is about 2.3, too small for the deep-well expansion to be accurate.

The threshold is $k_0R=1.2616$, which corresponds to a depth of $0.0606$ eV. Because energy scales as $k^2$ at fixed $R$ and $m_w$, this depth and the ratio of $kR$ to $k_0R$ reproduce the energy: $0.06064\times(2.27792/1.26162)^2=0.1977$ eV.

With the wall at 200 Å, the matrix gives an error of $-5.12\times10^{-4}$ eV at $h=2$ Å and $-1.28\times10^{-4}$ eV at 1 Å, relative to the matching energy. The ratio is 4.0, and the observed order on the two finest grids is 2.000. The matrix energies lie below the exact root, so the method does not supply upper bounds. At $h=0.125$ Å the error is $-2.0\times10^{-6}$ eV; extrapolation from the two finest grids reduces it to about $10^{-10}$ eV.

Agreement does not depend on this modest mass ratio. Two further dots had $(m_w,m_b,V_0,R)$ equal to $(0.10,0.02,0.8\text{ eV},30\text{ Å})$ and $(0.02,0.20,0.4\text{ eV},60\text{ Å})$. Their extrapolated energies differ from the matching roots by less than $10^{-9}$ eV.

The wave function offers a separate test. If $\psi_1,\psi_2,\psi_3$ are the first three nodal values on one side, starting at the interface, a quadratic through them has slope $(-2\psi_1+3\psi_2-\psi_3)/h$ there, directed away from the interface. Applied on each side, with the sign reversed inside, this gives an outer-to-inner slope ratio of 1.6747. The required $m_b/m_w$ is 1.6750. No difference across the interface enters this estimate.

Two wrong conditions can now be judged. Continuity of $u'/m$ gives $0.2100$ eV, which is $0.0123$ eV too high, as expected when an attractive term is omitted. Continuity of $\psi'$ gives $0.2450$ eV, an error of $0.0473$ eV. As the grid is refined, the matrix result converges to neither value.

Averaging $1/m$ on the interface bond adds $5.971\times10^{-5}$ eV at $h=0.125$ Å; the formula predicts $5.970\times10^{-5}$ eV. The observed order is 0.949 rather than one because the ordinary second-order error has the opposite sign. Together they give $5.97\times10^{-5}-0.20\times10^{-5}=5.77\times10^{-5}$ eV at this spacing. Doubling the first part and quadrupling the second gives $11.14\times10^{-5}$ eV at twice the spacing. The ratio is 1.93, whose base-two logarithm is 0.95.

A wall at 100 Å raises the energy by $5.80\times10^{-5}$ eV, against $5.79\times10^{-5}$ eV from the formula. At 200 Å the formula gives about $10^{-11}$ eV, well below the grid error. The remaining computed values are in the numerical output.

## Numerical accuracy and the real dot

The outside probability is 0.108, so a small change of $V_0$ moves $E$ by about a tenth as much. If the dot's bulk modulus is 0.80 times that of the matrix, the dot is compressed more, $V_0$ falls to $0.496$ eV, and $E$ drops by $0.006$ eV. Changing $a_c$ from $-5$ to $-6$ eV lowers $E$ by $0.008$ eV. Both changes measure $E$ from the shifted dot floor. Relative to the fixed barrier edge, the level moves up, because $V_0$ falls more than $E$ does.

Nonparabolic bands were estimated with masses $m_w(1+E/E_w)$ and $m_b[1-(V_0-E)/E_b]$, using rough gaps $E_w=0.8$ eV and $E_b=1.5$ eV. At the new root the masses are 0.050 and 0.051, and $E$ falls by $0.006$ eV. The kinetic energy is $\tfrac12\int|\nabla\psi|^2/m$, so a larger mass in either region lowers the minimum energy and a smaller one raises it. The heavier dot mass and the lighter barrier mass therefore work against each other. The first alone lowers $E$ by $0.017$ eV and the second alone raises it by $0.015$ eV, so the small net shift is a near-cancellation that depends on the rough gaps.

Real InAs dots grown on GaAs are typically flat, often with intermixed composition, and their strain is not uniform. A sphere is far from that shape. With volume, masses and well depth held fixed, a two-dimensional flux-balance calculation for a disc 126 Å across and 42 Å high gives $E=0.241$ eV. Its grid spacing of 2 to 2.5 Å makes this value about $0.0007$ eV too low; the converged energy is $0.242$ eV. Either way the disc lies $0.044$ eV, or 22 per cent, above the sphere. The same method applied to the sphere, with a stepped surface, errs by $-0.001$ eV. The disc figure isolates confinement and leaves out the change of strain with shape.

Adding a second electron costs about $0.029$ eV in first-order repulsion for a relative permittivity of 13. At 300 K the thermal energy is $0.026$ eV, while the level lies $0.352$ eV below the barrier edge, a ratio of 13.6. That ratio gives neither an escape rate nor the occupation of excited levels.

For these parameters, refining the grid below 1 Å changes the energy by about $10^{-4}$ eV, while flattening the dot at fixed volume, masses and depth raises it by $0.044$ eV for a disc three times as wide as it is high, and by about $0.09$ to $0.14$ eV for discs five to eight times as wide as they are high. A finer radial grid tests the algorithm, but a better prediction for a real dot first needs its shape, composition and strain.

## Numbers as computed

```
dot radius 50.0 angstrom; masses 0.040, 0.067 m_e
misfit 0.070, Poisson ratio 0.3333
unstrained offset 0.900 eV, a_c -5.00 eV
elastic trace in dot -0.0700
strain shift 0.3500 eV; well depth V0 0.5500 eV
matching energy 0.19769746 eV = 197.697 meV
binding energy V0-E 0.35230 eV
kR 2.27792, kappa R 3.93554 (dimensionless)
decay length 1/kappa 12.705 angstrom
h 2.000 angstrom: E 0.19718561 eV, error -5.118e-04 eV
h 1.000 angstrom: E 0.19756924 eV, error -1.282e-04 eV
h 0.500 angstrom: E 0.19766539 eV, error -3.207e-05 eV
h 0.250 angstrom: E 0.19768944 eV, error -8.019e-06 eV
h 0.125 angstrom: E 0.19769546 eV, error -2.005e-06 eV
observed order 2.0000
extrapolated E 0.197697460 eV, error -7.9e-11 eV
largest error, two other parameter sets 7.6e-10 eV
slope ratio out/in: grid 1.67469, m_b/m_w 1.67500
wrong rule, u'/m continuous: E 0.21000 eV, off by +0.01230 eV
wrong rule, psi' continuous: E 0.24501 eV, off by +0.04731 eV
wrong mean, h 0.125 angstrom: extra 5.9712e-05 eV, predicted 5.9699e-05 eV
order with wrong mean 0.949
wall at 100 angstrom: shift 5.7957e-05 eV, formula 5.7915e-05 eV
wall at 200 angstrom: formula 8.4e-12 eV
probability outside 0.10769; dE/dV0 0.10769
threshold k0R 1.26162; least binding depth 0.06064 eV
neglected effects, change of E unless stated:
gaps used 0.80, 1.50 eV; masses at E 0.0496, 0.0510 m_e
nonparabolic bands -0.0058 eV
dot bulk modulus x0.80: V0 0.4962 eV, E -0.0061 eV
a_c lower by 1 eV: V0 0.4800 eV, E -0.0081 eV
2D code on the sphere: error -0.0011 eV
disc 126.0 x 42.0 angstrom: E 0.2413 eV, change +0.0436 eV
second electron, permittivity 13.0: repulsion 0.0288 eV
kT at 300 K 0.02585 eV; (V0-E)/kT 13.63
```
